\section*{Thermal loss of newly formed Kerr solitons after a power drop}

\section{Thermal loss of a newly formed soliton}

A laser is tuned into a microring until the ring fills with a bright, irregular pattern. A little more tuning leaves a single soliton, and the circulating power drops. The laser now stands still at a detuning where the soliton is stable, yet a few microseconds later the soliton is gone. Further noise reduction or a steadier laser will not help if the cause is heat: the ring is cooling from the temperature of the earlier state, and its resonance is moving away from the laser.

The drop in power does not itself kill the soliton. It leaves the soliton at its old detuning with a \emph{heat debt}, a resonance shift that will disappear within the thermal relaxation time. The soliton survives if it finds thermal balance before its detuning leaves the allowed interval.

\subsection{Field, units and signs}

Let $\omega_0$ be the pumped resonance, $\omega_p$ the laser frequency and $\kappa$ the total energy decay rate, all angular. The detuning is
\begin{equation}
\zeta=\frac{2(\omega_0-\omega_p)}{\kappa},
\end{equation}
positive when the laser is on the red side. Time $t$ is in units of $2/\kappa$. In the mean-field description, with anomalous dispersion, the field around the ring obeys
\begin{equation}
\partial_t\psi=-(1+i\zeta)\psi+i d\,\partial_\phi^2\psi+i|\psi|^2\psi+f .
\label{eq:field}
\end{equation}
Here $d=D_2/\kappa>0$, where $D_2$ is the change of mode spacing per mode, and $f$ is the real drive. The ring average is written $\langle\cdot\rangle$, and $U=\langle|\psi|^2\rangle$ is the mean power. A uniform field with $U=1$ has a Kerr shift of $\kappa/2$.

Multiply \eqref{eq:field} by $\psi^*$, average over the ring and add the complex conjugate. The detuning, dispersion and Kerr terms are $i$ times real numbers and cancel, so
\begin{equation}
\frac{dU}{dt}=-2U+2f\,\mathrm{Re}\langle\psi\rangle .
\label{eq:balance}
\end{equation}
In a steady state $U=f\,\mathrm{Re}\langle\psi\rangle$.

\subsection{The allowed detuning interval}

\paragraph{Lower side.} A soliton needs a quiet background. A uniform steady field satisfies $f=[1+i(\zeta-\rho)]\psi$ with $\rho=|\psi|^2$, hence
\begin{equation}
f^2=\rho\,[1+(\rho-\zeta)^2].
\end{equation}
The weak solution ends where the right side has its local maximum in $\rho$:
\begin{equation}
3\rho^2-4\zeta\rho+1+\zeta^2=0,\qquad
\rho=\frac{2\zeta-\sqrt{\zeta^2-3}}{3}.
\end{equation}
For $f^2=8$ this happens at $\zeta=3.57$. A steady soliton needs more than a background: below $\zeta_{\rm br}=4.90$ the eigenvalues of the linearised equation show a growing oscillation, and the soliton breathes. In a simulation with a 1\% initial disturbance, the late power swing was $5\times10^{-2}$ at 0.3 below this edge and $3\times10^{-5}$ at 0.3 above it.

\paragraph{Upper side.} At large detuning, first neglect loss and drive. The localised solution of $d\psi''+|\psi|^2\psi=\zeta\psi$ is
\begin{equation}
\psi_s=\sqrt{2\zeta}\,e^{i\phi_0}\,\mathrm{sech}(\phi/w),\qquad w=\sqrt{d/\zeta}.
\end{equation}
Loss and drive then fix the phase $\phi_0$. For $w\ll1$, the integrals $\int\mathrm{sech}^2x\,dx=2$ and $\int\mathrm{sech}\,x\,dx=\pi$ give
\begin{align}
\langle|\psi_s|^2\rangle&=\frac{1}{2\pi}(2\zeta)(2w)=\frac{2}{\pi}\sqrt{d\zeta},\\
\mathrm{Re}\langle\psi_s\rangle&=\frac{1}{2\pi}\sqrt{2\zeta}\,\pi w\cos\phi_0=\sqrt{d/2}\,\cos\phi_0 .
\end{align}
The background balances its own power. Neglecting its overlap with the soliton, the steady balance becomes
\begin{equation}
\frac{2}{\pi}\sqrt{d\zeta}=f\sqrt{\frac d2}\cos\phi_0
\quad\Rightarrow\quad
\cos\phi_0=\frac{\sqrt{8\zeta}}{\pi f}.
\end{equation}
Since a cosine cannot exceed one,
\begin{equation}
\zeta_{\max}\simeq\frac{\pi^2f^2}{8}.
\label{eq:edge}
\end{equation}
Beyond this edge the drive cannot replace the soliton's loss even at the best phase. The neglected overlap is small there, because the background, close to $-if/\zeta$, is a quarter cycle out of phase with a soliton at $\phi_0=0$. For $f^2=8$, \eqref{eq:edge} gives 9.87, and the numerical soliton branch ends at the same value to three digits.

\subsection{How the power drop moves the detuning}

Absorbed light warms the ring and lowers its resonance, as in silicon nitride. Let $H$ be this shift in units of $\kappa/2$, and let one relaxation time $T\gg1$ describe it:
\begin{equation}
T\frac{dH}{dt}=rU-H,\qquad \zeta=\ell-H .
\label{eq:heat}
\end{equation}
The number $\ell$ is the detuning from the cold resonance, set by the laser. The number $r$ is the steady thermal shift per unit $U$, which is also the ratio of thermal to Kerr shift for a uniform field.

Suppose that the filled ring has mean power $U_{\rm fill}$ and has been held long enough to reach thermal balance, so that $H=rU_{\rm fill}$. The laser then moves quickly to the landing detuning $\zeta_1$ and stops, and the pattern collapses into $N$ solitons. If all this is fast compared with $T$, the heat has not yet changed, and $\ell=\zeta_1+rU_{\rm fill}$. With the laser fixed, $d\zeta/dt=-dH/dt$, and therefore
\begin{align}
T\frac{d\zeta}{dt}&=H-rU_N(\zeta)=\ell-\zeta-rU_N(\zeta)\nonumber\\
&=r\,[U_{\rm fill}-U_N(\zeta)]-(\zeta-\zeta_1).
\label{eq:drift}
\end{align}
The first term is the heat debt and the second is the part already paid. The field follows $\zeta$ closely because it responds in a time of order one. For well-separated solitons on a background of power $U_b$,
\begin{equation}
U_N=U_b+N(U_1-U_b).
\end{equation}

At landing the right side of \eqref{eq:drift} is positive when $U_N<U_{\rm fill}$, so the detuning grows. It stops at the first zero of the right side. The right side passes there from positive to negative, so the resting point is stable. A zero exists inside the interval if, for some $\zeta$, $r(U_{\rm fill}-U_N)\le\zeta-\zeta_1$. The soliton thus survives for $r$ below
\begin{equation}
r_c=\max_{\zeta_1<\zeta<\zeta_{\max}}\frac{\zeta-\zeta_1}{U_{\rm fill}-U_N(\zeta)} .
\label{eq:rc}
\end{equation}

Above $r_c$ the time to the edge follows by integrating \eqref{eq:drift}. If $U_N$ hardly changes, write $\Delta U=U_{\rm fill}-U_N$ and $M=\zeta_{\max}-\zeta_1$. Then
\begin{equation}
t_{\rm loss}=T\int_0^{M}\frac{dx}{r\Delta U-x}
=T\ln\frac{r\Delta U}{r\Delta U-M}.
\label{eq:time}
\end{equation}
Just above threshold this time grows without limit. For a large debt it tends to $TM/(r\Delta U)$, which can be much shorter than $T$.

The resting point contains no fall rate. Abruptness matters because it leaves the whole debt to be paid while the soliton exists. A slower loss, spread over a time comparable with $T$, would let part of the cooling happen before the soliton forms.

\subsection{A safe limit that needs no simulation}

The power $U_{\rm fill}$ normally has to be measured or simulated, but it has a simple ceiling. Average \eqref{eq:balance} over a long time, so that its left side vanishes. The mean of $\mathrm{Re}\,\psi$ cannot exceed the root mean square of $|\psi|$, hence
\begin{equation}
U_{\rm fill}\le f\sqrt{U_{\rm fill}}\quad\Rightarrow\quad U_{\rm fill}\le f^2 .
\end{equation}
The debt is then below $rf^2$. With \eqref{eq:edge}, a sufficient condition for survival is
\begin{equation}
r<\frac{\pi^2}{8}-\frac{\zeta_1}{f^2}.
\label{eq:safe}
\end{equation}
It is cautious: for the example below it gives $r<0.55$, while \eqref{eq:rc} gives $r_c=2.40$.

\subsection{How large: a silicon nitride ring}

Take a ring with 200 GHz line spacing, pumped at 1550 nm. The total linewidth is 30 MHz, the coupling is critical, $D_2/2\pi=3$ MHz and $f^2=8$, which needs 3.1 mW in the waveguide. One unit of $\zeta$ is 15 MHz and one unit of $U$ is 0.814 W. The thermal resistance is 500 K/W, the thermal time 10 $\mu$s and the resonance shift 2.26 GHz/K. These are rough values.

The steady soliton interval runs from 73.5 to 148.0 MHz. Landing at 82.5 MHz leaves
\begin{equation}
M=148.0-82.5=65.5\ \text{MHz}.
\end{equation}
Sixteen simulated rings, held at fixed $\zeta=3.47$ just below the background edge and without thermal coupling, gave $U_{\rm fill}=2.53$, or 2.06 W, with a statistical uncertainty of a few hundredths. The value depends on the hold point: it is about 2.60 at $\zeta=3.30$ and 2.46 at $\zeta=3.55$, which moves the $r_c$ found below between about 2.3 and 2.5. A fixed laser holds a filled state only where $1+r\,dU_{\rm fill}/d\zeta>0$. Since the power falls with detuning here, with a slope of roughly $-0.5$, a ring with $r$ above about 2 may not rest at this point unaided, and $rU_{\rm fill}$ is then an estimate of the heat stored just before landing. After the laser moved to the landing point, four rings held one soliton, six held two, four held three and two held more. One soliton has $U_1=0.72$, or 0.59 W. From the start of the laser move, 90\% of the fall in the average power took 0.41 $\mu$s, about 4\% of the thermal time.

For an absorption linewidth of 3 MHz the thermal ratio follows step by step. At $U=1$ the stored energy is $0.814\ \text{W}/200\ \text{GHz}=4.07$ pJ. The heating power is $2\pi(3\ \text{MHz})(4.07\ \text{pJ})=77\ \mu$W, the temperature rise 38 mK and the shift 87 MHz. Division by 15 MHz gives $r=5.77$. Both the heating and $r$ are proportional to the absorption linewidth, so 0.5 MHz gives $r=0.96$.

At the upper edge $U_1=0.71$, and the maximum in \eqref{eq:rc} lies there:
\begin{equation}
r_c=\frac{9.87-5.50}{2.53-0.71}=2.40 ,
\end{equation}
which corresponds to an absorption linewidth of 1.25 MHz. The two cases differ in absorption alone; the total linewidth is held fixed.

\paragraph{Low absorption, 0.5 MHz.} The debt is about 26 MHz, less than the 65.5 MHz available. The soliton drifts and comes to rest at 109 MHz.

\paragraph{High absorption, 3 MHz.} The filled ring is 97 mK warmer than a cold one, a shift of 219 MHz. The soliton keeps part of this heat, and the debt is 157 MHz. The edge is reached after
\begin{equation}
t_{\rm loss}\simeq 10\ \mu\text{s}\times\ln\frac{157.4}{157.4-65.5}=5.4\ \mu\text{s};
\end{equation}
integration with the varying soliton power gives 5.3 $\mu$s. Once the soliton is lost the power falls again, the ring cools further and the detuning runs on to about 300 MHz. The soliton does not return by itself.

\paragraph{Tests of the slow law.} Equation \eqref{eq:field} was solved together with \eqref{eq:heat}, with $T$ shortened from 942 to 80 units to make the runs affordable. The soliton survived at $r=0$ and $0.8\,r_c$ and died at $1.25\,r_c$. In the 3 MHz case the full field crossed the edge at $0.533\,T$, as the slow law predicts. The run at $r=0$ isolates the cause: without thermal coupling, the soliton lives on at the same landing point. The figures are collected in the numerical output.

\subsection{What to do about it}

\paragraph{Reduce absorption, not just total loss.} With $\gamma$ the nonlinear coefficient, $L$ the ring length and $F$ the line spacing in hertz, the power unit is $\kappa/(2\gamma LF)$. Inserting it in the steps above gives
\begin{equation}
r=\frac{2\pi\,|d\nu/d\Theta|\,R_{\rm th}\,\kappa_{\rm abs}}{\gamma L F^2},
\end{equation}
where $\Theta$ is temperature, $\nu$ the resonance frequency, $R_{\rm th}$ the thermal resistance and $\kappa_{\rm abs}$ the absorption rate. The total linewidth has cancelled. At fixed $f^2$, $d$ and landing $\zeta_1$, lower scattering loss alone therefore does not change the verdict; lower absorption or better heat removal does.

\paragraph{Accept more solitons.} Two solitons keep the ring warmer and raise $r_c$ from 2.40 to 3.67. In the field simulation at $r=3.00$, a single soliton died and a pair survived. For the 3 MHz ring a pair is still not enough. By the slow law three solitons would be: near the edge $U_b\simeq f^2/\zeta^2=0.08$, so $U_3\simeq0.08+3(0.63)=1.97$, and the debt is $5.77(2.53-1.97)=3.2$, below the available 4.37. This last case is only an estimate and was not simulated with the full field.

\paragraph{Follow the resonance with the laser.} To hold the soliton at $\zeta_1$, the laser must move towards higher frequency by the amount of shift the ring has lost. Solving \eqref{eq:heat} at constant $U_1$, this is
\begin{equation}
S(t)=r(U_{\rm fill}-U_1)\,(1-e^{-t/T}).
\end{equation}
For the 3 MHz ring the total is 156 MHz, with an initial rate of about 16 MHz/$\mu$s. The least retreat that lets the soliton rest inside the interval is $157.4-65.5=91.9$ MHz. Making it in one jump is risky: even from the upper edge, $148.0-91.9=56$ MHz lies below the breathing edge, and an earlier jump can end below the background edge. A ramp or several smaller steps avoid this. Closer to threshold one step can suffice. At $1.25\,r_c$, a retreat of 26 MHz made at $0.79\,T$ saved the simulated soliton.

\paragraph{Form the soliton before the ring is fully hot.} If the stored shift at landing is $H_0$ instead of $rU_{\rm fill}$, the resting detuning is $\zeta_1+H_0-rU_1$. Too little heat is also harmful: the soliton then warms the ring, and the detuning drifts down. In a simulation with $r=5.77$ and $H_0=0$ the detuning left the steady interval through its lower edge, and the ring ended with six intensity peaks. For the 3 MHz ring $rU_1\simeq62$ MHz at the landing detuning. If $U_1$ is taken as constant, the resting point lies between 73.5 and 148.0 MHz for $H_0$ between about 53 and 127 MHz, or 0.24 to 0.58 of the filled-ring value. Near the lower edge the background, and with it $U_1$, is somewhat larger, so the lower limit needs a margin of several MHz. A cold ring filled at constant power reaches these fractions after $-T\ln(1-0.24)\simeq3\ \mu$s and $-T\ln(1-0.58)\simeq9\ \mu$s. This suggests a window for the time spent in the filled state, provided the landing detuning is the same.

\paragraph{Replace the missing heat.} A second light source can warm the ring as the soliton forms. If a fraction $\epsilon$ of the debt remains, survival needs $\epsilon\,r\Delta U<M$. Here $\epsilon<65.5/157.4=0.42$, so about 60\% of the debt must be covered. This assumes that the added heat arrives fast compared with $T$ and that the second light does not otherwise disturb the soliton.

\subsection{How far the numbers can be trusted}

A 30 MHz linewidth belongs to a low-loss nitride ring. The assumed $D_2$ is on the strong side. With a third of it, the soliton's own power near the edge would fall from 0.63 to 0.37, because it scales as $\sqrt d$; if $U_{\rm fill}$ stayed the same, $r_c$ would drop by about 13\%. The thermal resistance enters $r$ in direct proportion and depends on the cladding and waveguide geometry, so it is better measured than assumed.

Two neglected effects are not small. The first is thermal expansion: unconstrained nitride would add up to 27\% to the thermal shift, which would lower the critical absorption from 1.25 to about 1.0 MHz. The second is Raman scattering. At the upper edge the soliton has a sech width $w/(2\pi F)$ of 80 fs, and, for a Raman response time of 3 fs (a rough value), the Raman effect moves the centre of its spectrum by about $\mu=2$ modes. The drive then feeds the shifted soliton less well: the ring average of $\psi_s$ is smaller by the factor $\mathrm{sech}(\pi\mu w/2)$, and the edge \eqref{eq:edge} is multiplied by the square of this factor, a fall of about 9\% or 13 MHz. Dispersion gives part of this back. The shifted soliton also travels round the ring at a slightly different speed, and when it is locked to the drive in its own moving frame the edge rises by $d\mu^2$, roughly 6 MHz. The net effect takes up to about 8 MHz from the 65.5 MHz of room and lowers $r_c$ by up to about 12\%. The actual loss is somewhat smaller, about 6 MHz and 10\%, because the Raman shift weakens as the edge moves down. These figures grow with the response time: 4 fs would cost about 10 MHz and 16\%. Cooling during the power fall is a correction of order 4\%. Thermorefractive noise, 0.06 MHz rms, is negligible here. Two photons carry 1.6 eV together, well below the band gap of silicon nitride, roughly 5 eV, so ordinary two-photon absorption is left out.

Real devices also break the assumption of a single thermal time, since the waveguide core, the cladding and the chip relax at different rates. If all parts were in balance with the filled ring, the final drift at fixed laser still depends on the sum of their shifts, but the slow parts are paid later. A soliton that survives the first tens of microseconds can then still be lost, and the laser correction has to continue until the slowest important part has settled. In a material whose resonance rises on heating, $r$ is negative, and the same power drop pushes the soliton towards the lower edge instead.

\section*{Calculated quantities}
\begin{verbatim}
drive f^2 8.0, D2/kappa 0.100
ring length 0.714 mm, gamma 0.811 1/(W m)
pump power in waveguide 3.07 mW
one unit of zeta 15.0 MHz; one unit of U 0.814 W
time unit 2/kappa 10.61 ns
thermal time 10.0 us = 942 units
resonance shift 2.257 GHz/K
background edge zeta 3.569
breathing edge zeta 4.901 = 73.5 MHz
late power swing 0.3 below, above it: 4.7e-02, 2.8e-05
upper edge zeta 9.869 = 148.0 MHz
upper edge, finer grid 9.869; pi^2 f^2/8 9.870
landing zeta 5.50 = 82.5 MHz
room to upper edge 65.5 MHz
hold zeta of filled ring 3.469
filled ring U 2.527 = 2.058 W
one soliton U at landing 0.723 = 0.589 W
one soliton U at edge 0.709; estimate 0.715
background U at landing 0.284
two solitons U at landing 1.162
rings ending with 0,1,2,3,4+ solitons: [0, 4, 6, 4, 2]
ensemble U after the move 1.311; staircase error 0.001
90% of power fall takes 38.9 units = 413 ns
critical r: one soliton 2.403, two solitons 3.667
critical absorption linewidth 1.249 MHz
low absorption 0.5 MHz: r 0.962
  stored thermal shift 36.5 MHz, heating 16.2 mK
  shift lost if U fell to edge value 26.2 MHz
high absorption 3.0 MHz: r 5.773
  stored thermal shift 218.8 MHz, heating 97.0 mK
  shift lost if U fell to edge value 157.4 MHz
low: resting detuning 109.1 MHz
high: time to upper edge 5.33 us
high: least laser retreat 91.9 MHz
field test thermal time 80 units
  r=0: peaks at end 1, final zeta 5.50
  0.8 r_c: peaks at end 1, final zeta 8.98
  1.25 r_c: peaks at end 0, final zeta 12.76
  1.25 r_c, two solitons: peaks at end 2, final zeta 9.16
  1.25 r_c, retreat: peaks at end 1, final zeta 9.19
  low: peaks at end 1, final zeta 7.25
  high: peaks at end 0, final zeta 19.77
  high, cold start: peaks at end 6, final zeta -1.23
retreat in test 1.747 in zeta at 0.792 T
edge time/T at 1.25 r_c: field 1.586, law 1.584
edge time/T, high: field 0.533, law 0.533
cold start: lowest zeta -1.23
soliton sech time at edge 80.1 fs
neglected Raman detuning 5.75 MHz
neglected expansion, upper bound 27 % of thermal shift
neglected thermorefractive noise 0.058 MHz rms
cooling time share during power fall 4.13 %
two-photon energy 1.60 eV
\end{verbatim}
